# The constant 19/30 in the s-state Lamb shift by cutoff matching: verification in Python

```python
"""
Result under test: the order alpha*(Z alpha)^4 shift of an s state is
  dE = 4 alpha (Z alpha)^4 m/(3 pi n^3) * [ln (Z alpha)^-2 - ln k0 + 19/30].
alpha: fine-structure constant; Z alpha: Coulomb coupling; m: electron mass;
k0: Bethe mean excitation energy in units of (Z alpha)^2 m/2;
K: bound on photon momentum separating the low part (k<K) from the high part.
A "bracket" is a contribution divided by 4 Z alpha^2 |psi(0)|^2/(3 m^2).
Loop integrals use m = 1. The low part uses Coulomb units, in which the
energy unit is (Z alpha)^2 m and the 1s energy is -1/2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


# ---------- high part: one-loop charge vertex from Dirac matrices ----------
k0, kx, ky, kz, q, A, G, kap = sp.symbols("k0 kx ky kz q A G kap")
zero2 = sp.zeros(2)
pauli = [sp.Matrix([[0, 1], [1, 0]]),
         sp.Matrix([[0, -sp.I], [sp.I, 0]]),
         sp.Matrix([[1, 0], [0, -1]])]
gam = [sp.diag(1, 1, -1, -1)]
for s_i in pauli:
    gam.append(sp.Matrix(sp.BlockMatrix([[zero2, s_i], [-s_i, zero2]])))
metric = [1, -1, -1, -1]
photon = [k0, kx, ky, kz]
energy = 1 + q**2 / 8      # sqrt(1 + q^2/4) through order q^2


def expand_matrix(mat):
    return mat.applyfunc(sp.expand)


def slash(v):
    out = sp.zeros(4)
    for i in range(4):
        out += metric[i] * v[i] * gam[i]
    return out


def sphere_average(expr):
    """Average a polynomial in kx, ky, kz over directions; kap = |k|."""
    total = 0
    for powers, coeff in sp.Poly(expr, kx, ky, kz).terms():
        if any(a % 2 for a in powers):
            continue
        n = sum(powers)
        factor = sp.Integer(1)
        for a in powers:
            for odd in range(1, a, 2):
                factor *= odd
        for odd in range(1, n + 2, 2):
            factor /= odd
        total += coeff * factor * kap**n
    return total


def vertex_q2(p_out, p_in, norm):
    """Coefficient of q^2 in the loop integrand; G = k^2, A = k^2 - 2 k0."""
    left = slash([a - b for a, b in zip(p_out, photon)]) + sp.eye(4)
    right = slash([a - b for a, b in zip(p_in, photon)]) + sp.eye(4)
    middle = expand_matrix(left * gam[0] * right)
    core = sp.zeros(4)
    for i in range(4):
        core += metric[i] * gam[i] * middle * gam[i]
    core = expand_matrix(core)
    full = expand_matrix((slash(p_out) + sp.eye(4)) * core)
    full = full * (slash(p_in) + sp.eye(4))
    numer = sp.expand((full[0, 0] + full[1, 1]) / 2)
    dens = [A - 2 * (p[0] - 1) * k0 + 2 * p[3] * kz for p in (p_out, p_in)]
    inv = 1 / (dens[0] * dens[1] * norm)
    inv1 = sp.diff(inv, q)
    inv2 = sp.diff(inv1, q) / 2
    coeff = (numer.coeff(q, 0) * inv2.subs(q, 0)
             + numer.coeff(q, 1) * inv1.subs(q, 0)
             + numer.coeff(q, 2) * inv.subs(q, 0))
    return sphere_average(sp.expand(coeff)) / G


p_minus = [energy, 0, 0, -q / 2]
p_plus = [energy, 0, 0, q / 2]
scatter = vertex_q2(p_plus, p_minus, 2 * (energy + 1))
# The forward vertex supplies the external-leg factor (Ward identity).
forward = vertex_q2(p_minus, p_minus, 2 * energy * (energy + 1))
loop_function = sp.lambdify((k0, kap, A, G), scatter - forward, "numpy")


def high_bracket(cut):
    """Massless photon, |k| > cut. The energy contour runs between poles."""
    s, w = gauss(np.log(cut), np.log(1e4), 240)
    kk = np.exp(s)[:, None]
    tau = np.linspace(-14, 14, 561)[None, :]
    freq = kk * (0.5 + 1j * np.sinh(tau))
    ksq = freq**2 - kk**2
    vals = loop_function(freq, kk, ksq - 2 * freq, ksq)
    step = tau[0, 1] - tau[0, 0]
    inner = np.sum(vals * kk * np.cosh(tau), axis=1).real * step
    return -3 / np.pi * np.sum(w * kk[:, 0]**3 * inner)


cut_a, cut_b = 1e-5, 1e-4
high_a, high_b = high_bracket(cut_a), high_bracket(cut_b)
loop_const = high_a - np.log(1 / (2 * cut_a))
# Tolerance: corrections of order K/m, with room for a logarithm.
assert abs(loop_const - 5 / 6) < 2e-4, loop_const

# ---------- F1 slope with a photon mass, from Feynman parameters ----------
w_, xi, t_, mu = sp.symbols("w xi t mu", positive=True)
z_ = 1 - w_
x_, y_ = w_ * xi, w_ * (1 - xi)
den0 = w_**2 + mu**2 * z_
den = den0 - t_ * x_ * y_
param = (sp.log(den0 / den)
         + (1 - 4 * z_ + z_**2 + t_ * (1 - x_) * (1 - y_)) / den)
slope = sp.expand(sp.diff(param, t_).subs(t_, 0) * w_)
slope = sp.integrate(slope, (xi, 0, 1))
slope_fn = sp.lambdify((w_, mu), slope, "numpy")
photon_mass = 1e-5
u_nodes, u_weights = gauss(-30.0, 0.0, 600)
w_nodes = np.exp(u_nodes)
f1_bracket = 1.5 * np.sum(u_weights * w_nodes
                          * slope_fn(w_nodes, photon_mass))
f1_const = f1_bracket - np.log(1 / photon_mass)
assert abs(f1_const + 3 / 8) < 2e-4, f1_const

# ---------- soft massive photons below the cutoff ----------
soft_cut = 1.0
soft_mass = 1e-5


def soft_integrand(u):
    k = np.exp(u)
    om2 = k * k + soft_mass**2
    return 1.5 * k**3 / om2**1.5 * (1 - k * k / (3 * om2))


u_nodes, u_weights = gauss(-30.0, np.log(soft_cut), 600)
soft = np.sum(u_weights * soft_integrand(u_nodes))
soft_const = soft - np.log(2 * soft_cut / soft_mass)
assert abs(soft_const + 5 / 6) < 1e-6, soft_const
# The magnetic share follows from the direct loop minus the F1 share.
f2_share = loop_const - (f1_const - soft_const)
assert abs(f2_share - 3 / 8) < 5e-4, f2_share

# ---------- vacuum polarization: static response of the Dirac sea ----------
s2, p_, c_, eps = sp.symbols("s2 p c eps", positive=True)
a_ = eps**2 + s2 / 4
prod = sp.sqrt(a_**2 - p_**2 * s2 * c_**2)
response = (1 - (eps**2 - s2 / 4) / prod) / sp.sqrt(2 * a_ + 2 * prod)
second = sp.expand(sp.simplify(sp.diff(response, s2, 2).subs(s2, 0) / 2))
second = sp.integrate(second, (c_, 0, 1))
second_fn = sp.lambdify((p_, eps), second, "numpy")
vp_int = quad(lambda p: p * p * second_fn(p, np.sqrt(1 + p * p)),
              0, np.inf, epsabs=1e-12)[0]
vp_bracket = 12 * vp_int
assert abs(vp_bracket + 1 / 5) < 1e-7, vp_bracket

# ---------- low part: 1s state, Coulomb resolvent ----------


def low_rate(k):
    """Sum over p states of |p_n|^2 D_n/(D_n+k), D_n = E_n - E_1s."""
    kappa = np.sqrt(2 * k + 1)
    j = np.arange(int(15 * kappa) + 200, dtype=float)
    ratio = np.log((kappa - 1) / (kappa + 1))
    terms = (j + 1) * (j + 2) * (j + 3) * np.exp(2 * j * ratio)
    terms /= (j + 2) * kappa - 1
    resolvent = 64 * kappa**4 / (kappa + 1)**8 * np.sum(terms)
    return 1 - k * resolvent


def low_bracket(cut):
    t, w = gauss(0, 0.5 * np.log(2 * cut + 1), 80)
    vals = [low_rate(0.5 * np.expm1(2 * ti)) for ti in t]
    return 0.5 * np.sum(w * np.exp(2 * t) * np.array(vals))


def bethe_log(n):
    nu, w = gauss(0, 1, n)
    k = 0.5 * (1 / nu**2 - 1)
    rate = np.array([low_rate(ki) for ki in k])
    return np.log(2) - np.sum(w * (rate / 2 - 1 / (k + 1)) / nu**3)


ln_k0 = bethe_log(60)
assert abs(ln_k0 - bethe_log(40)) < 2e-5

# Independent road: diagonalize the p-wave Hamiltonian in a Laguerre basis.
size, scale = 300, 8.0
j = np.arange(size, dtype=float)
off = -np.sqrt((j[:-1] + 1) * (j[:-1] + 4)) / (2 * scale)
overlap = np.diag((j + 2) / scale) + np.diag(off, 1) + np.diag(off, -1)
hamil = np.diag((j + 2) * scale - 1) - 0.5 * scale**2 * overlap
s_par = (scale + 1) / (2 * scale)
source = (-np.sqrt((j + 1) * (j + 2) * (j + 3))
          * ((1 - scale) / (1 + scale))**j / (2 * scale**2 * s_par**4))
levels, vectors = eigh(hamil, overlap)
strength = (vectors.T @ source)**2
gaps = levels + 0.5
low_100 = low_bracket(100.0)
low_diag = 0.5 * np.sum(strength * gaps * np.log((100.0 + gaps) / gaps))
assert abs(low_100 - low_diag) < 1e-5, (low_100, low_diag)

# Remainder beyond the logarithm, predicted as 4 sqrt(2)/sqrt(K).
low_cuts = [1e2, 1e4, 1e5, 1e6]
lows = [low_100] + [low_bracket(c) for c in low_cuts[1:]]
rests = [v - (np.log(2 * c) - ln_k0) for v, c in zip(lows, low_cuts)]
scaled_rest = rests[-1] * np.sqrt(low_cuts[-1])
assert abs(scaled_rest / (4 * np.sqrt(2)) - 1) < 0.03, scaled_rest

# Cancellation: raise K tenfold in each computed part. The known square-root
# remainder of the low part is removed; smaller remainders set the tolerance.
root = 4 * np.sqrt(2) * (1e6**-0.5 - 1e5**-0.5)
low_change = lows[3] - lows[2] - root
high_change = high_b - high_a
assert abs(low_change + high_change) < 3e-3, (low_change, high_change)

constant = loop_const + vp_bracket
assert abs(constant - 19 / 30) < 2e-4, constant

# ---------- worked example ----------
z_alpha = 0.01
alpha = const.fine_structure
mass_ev = const.m_e * const.c**2 / const.e
prefactor_ev = 4 * alpha * z_alpha**4 * mass_ev / (3 * np.pi)
ev_to_ghz = const.e / const.h / 1e9
log_coupling = np.log(z_alpha**-2)
total = log_coupling - ln_k0 + 19 / 30
shift_ev = prefactor_ev * total

print("CONSTANTS (dimensionless brackets)")
print(f"direct loop, K/m={cut_a:.0e}: high part = {high_a:.5f}")
print(f"direct loop, K/m={cut_b:.0e}: high part = {high_b:.5f}")
print(f"direct loop constant beyond ln(m/2K) = {loop_const:.5f}")
print(f"F1 constant beyond ln(m/lambda) = {f1_const:.5f}")
print(f"F2 share (direct loop minus F1 share) = {f2_share:.5f}")
print(f"soft constant beyond ln(2K/lambda) = {soft_const:.5f}")
print(f"vacuum polarization = {vp_bracket:.5f}")
print(f"assembled constant, computed = {constant:.5f}")
print(f"19/30 = {19 / 30:.5f}")
print("LOW PART, 1s (K in units of (Z alpha)^2 m)")
print(f"Bethe logarithm ln k0(1s) = {ln_k0:.5f}")
print(f"K=100: resolvent = {low_100:.6f}, diagonalized = {low_diag:.6f}")
for c, v, r in zip(low_cuts, lows, rests):
    print(f"K={c:.0e}: low = {v:.5f}, beyond log law = {r:.5f}")
print(f"remainder*sqrt(K) at K=1e6 = {scaled_rest:.4f}")
print(f"predicted 4 sqrt(2) = {4 * np.sqrt(2):.4f}")
print(f"K raised tenfold: low part less root term changes by {low_change:.5f}")
print(f"K raised tenfold: high part changes by {high_change:.5f}")
print("EXAMPLE: model Coulomb centre, 1s")
print(f"Z alpha = {z_alpha}")
print(f"alpha = {alpha:.9f}")
print(f"electron rest energy = {mass_ev:.3f} eV")
print("leading-order brackets at three cutoffs:")
for ratio in (1e-3, 1e-2, 1e-1):
    low = np.log(2 * ratio / z_alpha**2) - ln_k0
    high = np.log(1 / (2 * ratio)) + 5 / 6
    print(f"K/m={ratio:.3f}: low {low:.4f}, high {high:.4f}, "
          f"VP {-1 / 5:.4f}, sum {low + high - 1 / 5:.4f}")
print(f"ln (Z alpha)^-2 = {log_coupling:.5f}")
print(f"total bracket = {total:.5f}")
print(f"prefactor = {prefactor_ev * ev_to_ghz:.5f} GHz")
print(f"share of 19/30 = {prefactor_ev * ev_to_ghz * 19 / 30:.4f} GHz")
print(f"1s shift = {shift_ev * ev_to_ghz:.4f} GHz")
print(f"1s shift = {shift_ev:.5e} eV")
print("PASS")
```

Output:

```
CONSTANTS (dimensionless brackets)
direct loop, K/m=1e-05: high part = 11.65311
direct loop, K/m=1e-04: high part = 9.35055
direct loop constant beyond ln(m/2K) = 0.83334
F1 constant beyond ln(m/lambda) = -0.37498
F2 share (direct loop minus F1 share) = 0.37498
soft constant beyond ln(2K/lambda) = -0.83333
vacuum polarization = -0.20000
assembled constant, computed = 0.63334
19/30 = 0.63333
LOW PART, 1s (K in units of (Z alpha)^2 m)
Bethe logarithm ln k0(1s) = 2.98413
K=100: resolvent = 2.783944, diagonalized = 2.783944
K=1e+02: low = 2.78394, beyond log law = 0.46975
K=1e+04: low = 6.97410, beyond log law = 0.05473
K=1e+05: low = 9.23960, beyond log law = 0.01766
K=1e+06: low = 11.53016, beyond log law = 0.00563
remainder*sqrt(K) at K=1e6 = 5.6279
predicted 4 sqrt(2) = 5.6569
K raised tenfold: low part less root term changes by 2.30279
K raised tenfold: high part changes by -2.30256
EXAMPLE: model Coulomb centre, 1s
Z alpha = 0.01
alpha = 0.007297353
electron rest energy = 510998.951 eV
leading-order brackets at three cutoffs:
K/m=0.001: low 0.0116, high 7.0479, VP -0.2000, sum 6.8595
K/m=0.010: low 2.3142, high 4.7454, VP -0.2000, sum 6.8595
K/m=0.100: low 4.6168, high 2.4428, VP -0.2000, sum 6.8595
ln (Z alpha)^-2 = 9.21034
total bracket = 6.85955
prefactor = 3.82674 GHz
share of 19/30 = 2.4236 GHz
1s shift = 26.2497 GHz
1s shift = 1.08560e-04 eV
PASS
```
